# Landau-Rumer damping of transverse phonons by thermal longitudinal phonons: test program

```python
# Landau-Rumer damping of a soft transverse (T) phonon by thermal longitudinal (L) phonons.
# Result under test (decay rate of phonon number, isotropic body, hbar*omega << kB*T):
#   Gamma = pi^3 M^2 s^2 (1-s^2) omega (kB T)^4 / (30 rho^3 hbar^3 c_t c_l^8)
#   M = lam + 3 mu + A + 2 B,  s = c_t/c_l
# rho: density; c_l, c_t: sound speeds; lam, mu: Lame moduli; A, B, C: Landau
# third-order moduli; omega: angular frequency of the T phonon; T: temperature.
# Displacement gradient F_ij = d u_i / d x_j in material coordinates.
import numpy as np
import sympy as sp
from scipy.constants import hbar, k as kB, pi
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

rho = 4000.0
speed = {"L": 8000.0, "T": 5000.0}
c_l, c_t = speed["L"], speed["T"]
s = c_t / c_l
mu = rho * c_t**2
lam = rho * c_l**2 - 2 * mu
A, B, C = -400e9, -200e9, -100e9
M = lam + 3 * mu + A + 2 * B
temp = 10.0
freq = 10e9
omega = 2 * pi * freq
body = 0.010              # size of the body, m
atom_density = 8e28       # atoms per m^3, one per primitive cell; used only to size dispersion


def formula(w, t):
    return (pi**3 * M**2 * s**2 * (1 - s**2) * w * (kB * t)**4
            / (30 * rho**3 * hbar**3 * c_t * c_l**8))


def bose(w, t):
    return 1 / np.expm1(hbar * w / (kB * t))


def trace(m):
    return np.trace(m, axis1=-2, axis2=-1)


def coupling(f1, f2, f3):
    """Mixed third derivative of the elastic energy for three gradients."""
    f = [f1, f2, f3]
    sym = [(g + np.swapaxes(g, -1, -2)) / 2 for g in f]
    total = 2 * A * trace(sym[0] @ sym[1] @ sym[2])
    total = total + 2 * C * trace(sym[0]) * trace(sym[1]) * trace(sym[2])
    for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        prod = np.swapaxes(f[j], -1, -2) @ f[l]
        prod = (prod + np.swapaxes(prod, -1, -2)) / 2
        total = total + 2 * mu * trace(sym[i] @ prod)
        total = total + lam * trace(sym[i]) * trace(prod)
        total = total + 2 * B * trace(sym[i] @ sym[j]) * trace(sym[l])
    return total


def gradient(pol, direction):
    return pol[..., :, None] * direction[..., None, :]


def polarizations(branch, direction, normal):
    if branch == "L":
        return [direction]
    return [normal, np.cross(normal, direction)]


X_AXIS, Z_AXIS = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])
SHEAR = gradient(X_AXIS, Z_AXIS)
N_PHI = 16
PHI = 2 * pi * (np.arange(N_PHI) + 0.5) / N_PHI


def golden_rate(w, t, first, partner, last, sign):
    """Golden-rule relaxation rate with exact kinematics.
    sign=+1: first + partner -> last;  sign=-1: first -> partner + last."""
    c1, c2, c3 = speed[first], speed[partner], speed[last]
    k1 = w / c1
    edges = [0.0, 40 * kB * t / (hbar * c2)]
    for num, den in ((c3 - c1, sign * c2 - c3), (c3 - c1, sign * c2 + c3),
                     (c3 + c1, c3 - sign * c2)):
        if abs(den) > 1e-9 * c3 and num / den > 0:
            edges.append(k1 * num / den)
    edges = sorted(set(edges))
    nodes, weights = np.polynomial.legendre.leggauss(200)
    f1 = gradient(Z_AXIS if first == "L" else X_AXIS, Z_AXIS)
    total = 0.0
    for low, high in zip(edges, edges[1:]):
        mid = (low + high) / 2
        r_mid = (c1 * k1 + sign * c2 * mid) / c3
        if not abs(k1 - mid) < r_mid < k1 + mid:
            continue
        p = mid + (high - low) / 2 * nodes
        r = (c1 * k1 + sign * c2 * p) / c3
        cos = np.clip(sign * (r**2 - k1**2 - p**2) / (2 * k1 * p), -1, 1)
        sin = np.sqrt(1 - cos**2)
        dir_p = np.stack([sin[:, None] * np.cos(PHI), sin[:, None] * np.sin(PHI),
                          cos[:, None] + 0 * PHI], axis=-1)
        dir_r = (k1 * Z_AXIS + sign * p[:, None, None] * dir_p) / r[:, None, None]
        normal = np.stack([-np.sin(PHI), np.cos(PHI), 0 * PHI], axis=-1)
        normal = np.broadcast_to(normal, dir_p.shape)
        square = 0.0
        for pol_p in polarizations(partner, dir_p, normal):
            for pol_r in polarizations(last, dir_r, normal):
                square = square + coupling(f1, gradient(pol_p, dir_p),
                                           gradient(pol_r, dir_r))**2
        square = square.sum(axis=1) * 2 * pi / N_PHI
        n_p, n_r = bose(c2 * p, t), bose(c3 * r, t)
        occupation = n_p - n_r if sign > 0 else 1 + n_p + n_r
        total += (high - low) / 2 * np.sum(weights * p**2 * r**2 * occupation * square)
    return hbar * total / (32 * pi**2 * rho**3 * c1 * c2 * c3**2)


def box_sum_rate(w, t):
    """T + L -> L by a direct sum over a grid of L wavevectors, Gaussian delta."""
    unit = kB * t / (hbar * c_l)
    step = 0.25 * unit
    half = (np.arange(80) + 0.5) * step
    full = np.concatenate([-half[::-1], half])
    kx, ky, kz = np.meshgrid(half, half, full, indexing="ij")
    kvec = np.stack([kx.ravel(), ky.ravel(), kz.ravel()], axis=-1)
    q = w / c_t
    k_in = np.linalg.norm(kvec, axis=1)
    k_out = np.linalg.norm(kvec + q * Z_AXIS, axis=1)
    mismatch = w + c_l * k_in - c_l * k_out
    width = 0.04 * c_l * q
    keep = np.abs(mismatch) < 5 * width
    kvec, k_in, k_out, mismatch = kvec[keep], k_in[keep], k_out[keep], mismatch[keep]
    n_in = kvec / k_in[:, None]
    n_out = (kvec + q * Z_AXIS) / k_out[:, None]
    phi3 = q * k_in * k_out * coupling(SHEAR, gradient(n_in, n_in), gradient(n_out, n_out))
    element2 = hbar**3 * phi3**2 / (8 * rho**3 * w * c_l * k_in * c_l * k_out)
    delta = np.exp(-mismatch**2 / (2 * width**2)) / (np.sqrt(2 * pi) * width)
    occupation = bose(c_l * k_in, t) - bose(c_l * k_out, t)
    # factor 4: the grid covers one quadrant of the transverse plane
    return (2 * pi / hbar**2 * 4 * np.sum(element2 * occupation * delta)
            * step**3 / (2 * pi)**3)


def thermal_weight(x):
    return x**4 / (4 * np.sinh(x / 2)**2)


thermal_integral = quad(thermal_weight, 1e-9, 80, limit=200)[0]


def boltzmann_rate(w, t, branch, tau):
    """Loss of a classical shear wave that modulates thermal phonons of lifetime tau."""
    c = speed[branch]
    q = w / c_t
    centre, eps = c_t / c, 1 / (c * q * tau)
    low, high = np.arcsinh((-1 - centre) / eps), np.arcsinh((1 - centre) / eps)
    nodes, weights = np.polynomial.legendre.leggauss(400)
    u = (low + high) / 2 + (high - low) / 2 * nodes
    x = np.clip(centre + eps * np.sinh(u), -1, 1)
    sin = np.sqrt(1 - x**2)
    n = np.stack([sin[:, None] * np.cos(PHI), sin[:, None] * np.sin(PHI),
                  x[:, None] + 0 * PHI], axis=-1)
    normal = np.stack([-np.sin(PHI), np.cos(PHI), 0 * PHI], axis=-1)
    pols = polarizations(branch, n, np.broadcast_to(normal, n.shape))
    square = sum(coupling(SHEAR, gradient(a, n), gradient(b, n))**2
                 for a in pols for b in pols)
    square = square.sum(axis=1) * 2 * pi / N_PHI
    angular = (high - low) / 2 * np.sum(weights * square / np.cosh(u)) / (c * q)
    k_integral = (kB * t / hbar)**4 / c**5 * thermal_integral
    return hbar * q**2 / (32 * pi**3 * rho**3 * c**2) * k_integral * angular


# --- coupling against symbolic differentiation of the full elastic energy ---
sl, sm, sA, sB, sC, a, b, c = sp.symbols("sl sm sA sB sC a b c")


def energy(F, moduli):
    l_, m_, A_, B_, C_ = moduli
    e = ((F + F.T + F.T * F) / 2).applyfunc(sp.expand)
    e2 = (e * e).applyfunc(sp.expand)
    t1, t2, t3 = e.trace(), e2.trace(), (e2 * e).trace()
    return sp.expand(m_ * t2 + l_ * t1**2 / 2 + A_ * t3 / 3 + B_ * t2 * t1 + C_ * t1**3 / 3)


for vec in ((2, 3, 6), (6, -2, 3), (3, 6, -2)):
    n = sp.Matrix(vec) / 7
    F = a * sp.Matrix([1, 0, 0]) * sp.Matrix([[0, 0, 1]]) + b * n * n.T
    third = 2 * energy(F, (sl, sm, sA, sB, sC)).coeff(a, 1).coeff(b, 2)
    assert sp.expand(third - 2 * (sl + 3 * sm + sA + 2 * sB) * n[0] * n[2]) == 0

mats = [np.array([[1, 2, 0], [-1, 1, 3], [2, 0, -2]]),
        np.array([[0, 1, -1], [2, 1, 0], [1, -3, 1]]),
        np.array([[2, 0, 1], [1, -1, 1], [0, 2, 1]])]
F = sum((v * sp.Matrix(m.tolist()) for v, m in zip((a, b, c), mats)), sp.zeros(3, 3))
gpa = [sp.Integer(int(round(v / 1e9))) for v in (lam, mu, A, B, C)]
mixed = float(energy(F, gpa).coeff(a, 1).coeff(b, 1).coeff(c, 1))
numeric = coupling(*[m.astype(float) for m in mats]) / 1e9
assert abs(numeric - mixed) < 1e-9 * (abs(mixed) + 1e3)

# three collinear transverse waves do not couple
Y_AXIS = np.array([0, 1.0, 0])
for e2 in (X_AXIS, Y_AXIS):
    for e3 in (X_AXIS, Y_AXIS):
        value = coupling(SHEAR, gradient(e2, Z_AXIS), gradient(e3, Z_AXIS))
        assert abs(value) < 1e-9 * abs(M)

# absorption and re-emission balance in equilibrium
n1, n2, n3 = bose(omega, temp), bose(30 * omega, temp), bose(31 * omega, temp)
assert abs(n1 * n2 * (n3 + 1) / ((n1 + 1) * (n2 + 1) * n3) - 1) < 1e-10

# channels forbidden by conservation laws
for channel in (("T", "L", "T", 1), ("T", "T", "L", -1), ("T", "L", "L", -1)):
    assert golden_rate(omega, temp, *channel) == 0.0

# thermal integral
assert abs(thermal_integral / (4 * pi**4 / 15) - 1) < 1e-7

# golden-rule integral against direct mode sum (about 1 percent Gaussian broadening error)
w_box = 0.5 * kB * temp / hbar
box = box_sum_rate(w_box, temp)
box_ratio = box / golden_rate(w_box, temp, "T", "L", "L", 1)
assert abs(box_ratio - 1) < 0.03

# closed formula against exact kinematics in the soft limit, and its two powers
main = formula(omega, temp)
w_soft = 0.01 * kB * temp / hbar
soft = golden_rate(w_soft, temp, "T", "L", "L", 1)
soft_ratio = soft / formula(w_soft, temp)
assert abs(soft_ratio - 1) < 2e-3
power_w = np.log2(golden_rate(2 * w_soft, temp, "T", "L", "L", 1) / soft)
power_t = np.log2(golden_rate(w_soft, 2 * temp, "T", "L", "L", 1) / soft)
assert abs(power_w - 1) < 0.01 and abs(power_t - 4) < 0.01
exact = golden_rate(omega, temp, "T", "L", "L", 1)
assert abs(exact / main - 1) < 0.03

# closed formula against the Boltzmann road; failure of the law for short lifetimes
long_ratio = boltzmann_rate(omega, temp, "L", 1e5 / omega) / main
assert abs(long_ratio - 1) < 1e-3
short = {v: boltzmann_rate(omega, temp, "L", v / omega) / main for v in (0.1, 1, 10, 100)}
assert short[0.1] < 0.5 and abs(short[100] - 1) < 0.1

# --- neglected effects for the example's own numbers ---
x_peak = minimize_scalar(lambda x: -thermal_weight(x), bounds=(1, 8), method="bounded").x
w_peak = x_peak * kB * temp / hbar
anh_L = (golden_rate(w_peak, temp, "L", "T", "L", 1)
         + golden_rate(w_peak, temp, "L", "T", "L", -1)
         + golden_rate(w_peak, temp, "L", "T", "T", -1) / 2)
anh_T = (golden_rate(w_peak, temp, "T", "L", "L", 1)
         + golden_rate(w_peak, temp, "T", "T", "L", 1))
tau_L = 1 / (anh_L + c_l / body)
tau_T = 1 / (anh_T + c_t / body)
assert omega * tau_L > 100 and omega * tau_T > 100
life_shift = boltzmann_rate(omega, temp, "L", tau_L) / main - 1
collinear = boltzmann_rate(omega, temp, "T", tau_T) / main
collinear_short = boltzmann_rate(omega, temp, "T", tau_T / 100) / main
assert collinear < 0.1 and collinear < collinear_short
ttl = golden_rate(omega, temp, "T", "T", "L", 1) / main
assert ttl < 0.05

k_debye = (6 * pi**2 * atom_density)**(1 / 3)
z_debye = hbar * c_l * k_debye / (kB * temp)


def dispersive(z):
    w = 2 * z_debye / pi * np.sin(pi * z / (2 * z_debye))
    v = np.cos(pi * z / (2 * z_debye))
    x = s / v
    return z**2 * w**2 / (4 * np.sinh(w / 2)**2) * x**2 * (1 - x**2) / v


disp_shift = quad(dispersive, 1e-9, 40, limit=200)[0] / (
    thermal_integral * s**2 * (1 - s**2)) - 1
assert abs(disp_shift) < 0.1

print(f"density = {rho:.0f} kg/m^3")
print(f"longitudinal speed = {c_l/1e3:.2f} km/s")
print(f"transverse speed = {c_t/1e3:.2f} km/s")
print(f"speed ratio s = {s:.4f}")
print(f"Lame moduli lam, mu = {lam/1e9:.1f}, {mu/1e9:.1f} GPa")
print(f"Landau moduli A, B, C = {A/1e9:.0f}, {B/1e9:.0f}, {C/1e9:.0f} GPa")
print(f"coupling modulus M = {M/1e9:.1f} GPa")
print(f"frequency = {freq/1e9:.1f} GHz")
print(f"temperature = {temp:.1f} K")
print(f"body size = {body*1e3:.1f} mm")
print(f"hbar*omega/(kB*T) = {hbar*omega/(kB*temp):.4f}")
print(f"resonance angle = {np.degrees(np.arccos(s)):.2f} degrees")
print(f"thermal integral of x^4 e^x/(e^x-1)^2 = {thermal_integral:.5f}")
print(f"x at peak of thermal weight = {x_peak:.3f}")
print(f"frequency of dominant L phonons = {w_peak/(2*pi)/1e9:.1f} GHz")
print(f"damping rate Gamma, formula = {main:.2f} 1/s")
print(f"damping rate, exact kinematics = {exact:.2f} 1/s")
print(f"phonon lifetime 1/Gamma = {1e3/main:.3f} ms")
print(f"quality factor omega/Gamma = {omega/main:.3e}")
print(f"free path c_t/Gamma = {c_t/main:.2f} m")
print(f"attenuation = {10*np.log10(np.e)*main/c_t:.4f} dB/m")
print(f"Gamma at 5 K = {formula(omega, 5.0):.2f} 1/s")
print(f"Gamma at 20 K = {formula(omega, 20.0):.1f} 1/s")
print(f"test: mode sum / golden-rule integral = {box_ratio:.4f}")
print(f"test: exact / formula at hbar*omega = 0.01 kB*T = {soft_ratio:.6f}")
print(f"test: power of omega = {power_w:.4f}, power of T = {power_t:.4f}")
print(f"test: Boltzmann / formula at omega*tau = 1e5: {long_ratio:.6f}")
for value, ratio in short.items():
    print(f"Boltzmann / formula, L phonons, omega*tau = {value}: {ratio:.4f}")
print(f"anharmonic rate of dominant L phonons = {anh_L:.3e} 1/s")
print(f"anharmonic rate of dominant T phonons = {anh_T:.3e} 1/s")
print(f"wall rates c/size, L and T = {c_l/body:.2e}, {c_t/body:.2e} 1/s")
print(f"omega*tau of thermal L phonons = {omega*tau_L:.3e}")
print(f"omega*tau of thermal T phonons = {omega*tau_T:.3e}")
print(f"neglected: finite hbar*omega/(kB*T), relative = {exact/main-1:.2e}")
print(f"neglected: finite L lifetime, relative = {life_shift:.2e}")
print(f"round-off, not a size estimate (these moduli cancel the coupling): near-collinear T phonons, relative = {collinear:.2e}")
print(f"same with T lifetime 100 times shorter = {collinear_short:.2e}")
print(f"neglected: T + T -> L channel, relative = {ttl:.2e}")
print(f"atom density for dispersion (one atom per primitive cell) = {atom_density:.1e} 1/m^3")
print(f"L Debye temperature = {z_debye*temp:.0f} K")
print(f"neglected: sine-law dispersion (fractional frequency shift per strain held fixed), relative = {disp_shift:.2e}")
print(f"speed weight (c_l/c_t)^8 if anisotropy opens T channel = {(c_l/c_t)**8:.1f}")
print("verified")
```

Printed output:

```
density = 4000 kg/m^3
longitudinal speed = 8.00 km/s
transverse speed = 5.00 km/s
speed ratio s = 0.6250
Lame moduli lam, mu = 56.0, 100.0 GPa
Landau moduli A, B, C = -400, -200, -100 GPa
coupling modulus M = -444.0 GPa
frequency = 10.0 GHz
temperature = 10.0 K
body size = 10.0 mm
hbar*omega/(kB*T) = 0.0480
resonance angle = 51.32 degrees
thermal integral of x^4 e^x/(e^x-1)^2 = 25.97576
x at peak of thermal weight = 3.830
frequency of dominant L phonons = 798.0 GHz
damping rate Gamma, formula = 175.85 1/s
damping rate, exact kinematics = 175.77 1/s
phonon lifetime 1/Gamma = 5.687 ms
quality factor omega/Gamma = 3.573e+08
free path c_t/Gamma = 28.43 m
attenuation = 0.1527 dB/m
Gamma at 5 K = 10.99 1/s
Gamma at 20 K = 2813.7 1/s
test: mode sum / golden-rule integral = 0.9950
test: exact / formula at hbar*omega = 0.01 kB*T = 0.999979
test: power of omega = 0.9999, power of T = 4.0000
test: Boltzmann / formula at omega*tau = 1e5: 0.999982
Boltzmann / formula, L phonons, omega*tau = 0.1: 0.0559
Boltzmann / formula, L phonons, omega*tau = 1: 0.3222
Boltzmann / formula, L phonons, omega*tau = 10: 0.8376
Boltzmann / formula, L phonons, omega*tau = 100: 0.9819
anharmonic rate of dominant L phonons = 1.179e+05 1/s
anharmonic rate of dominant T phonons = 3.776e+04 1/s
wall rates c/size, L and T = 8.00e+05, 5.00e+05 1/s
omega*tau of thermal L phonons = 6.846e+04
omega*tau of thermal T phonons = 1.168e+05
neglected: finite hbar*omega/(kB*T), relative = -4.86e-04
neglected: finite L lifetime, relative = -2.68e-05
round-off, not a size estimate (these moduli cancel the coupling): near-collinear T phonons, relative = 4.18e-35
same with T lifetime 100 times shorter = 2.21e-33
neglected: T + T -> L channel, relative = 1.71e-04
atom density for dispersion (one atom per primitive cell) = 8.0e+28 1/m^3
L Debye temperature = 1026 K
neglected: sine-law dispersion (fractional frequency shift per strain held fixed), relative = 1.13e-02
speed weight (c_l/c_t)^8 if anisotropy opens T channel = 42.9
verified
```
